# Which Carriers an Oxide Trap Above the Band Edge Captures, part 2

An empty trap in a transistor's oxide can capture an electron from the nearby semiconductor band, with lattice phonons balancing the energy and no light emitted. The problem is to decide which carrier energies supply most of the captures.

The lattice has one coordinate $q$. Its energy with the trap empty and filled is, respectively,
$$V_i(q)=\tfrac12 kq^2 ,$$
$$V_f(q)=D+\tfrac12 k(q-a)^2 .$$
Both wells have stiffness $k$, and their minima are a distance $a$ apart. The relaxation energy is $L=\tfrac12ka^2$. The zero of energy is an empty trap at rest plus an electron at the band edge, so $D$ is the height of the relaxed, filled level **above** the edge. A band electron has energy $E\ge0$ above the edge. The temperature $T$ is in energy units, and the algebra is in atomic units, with $\hbar=1$. The lattice frequency is $\omega=\sqrt{k/M}$ for a lattice mass $M$. Vibrational states $m$ and $n$ of the empty and filled wells have energies $\varepsilon_m$ and $\varepsilon_n$, the latter including $D$.

**Part (a).** The vertical gap is $U(q)=V_f(q)-V_i(q)=D+L-kaq$. Capture requires $U(q)=E$, that is,
$$V_i(q)+E=V_f(q).$$
The lattice barrier is $(D+L-E)^2/(4L)$.

**Part (b).** For a weak, constant electronic coupling $V$ and a classical lattice in thermal equilibrium, the capture rate at energy $E$ is
$$w(E)=2\pi|V|^2F(E),\qquad
F(E)=\frac{1}{\sqrt{4\pi LT}}\exp\!\left[-\frac{(L+D-E)^2}{4LT}\right].$$

**Part (c).** For Boltzmann carriers with density of band states $g(E)$, the total cost in the exponent, carrier energy plus lattice barrier, is
$$\Phi(E)=D+\frac{[E-(D-L)]^2}{4L},$$
and the captures are distributed as
$$j(E)=\frac{g(E)\,e^{-D/T}}{\sqrt{4\pi LT}}
\exp\!\left[-\frac{[E-(D-L)]^2}{4LT}\right],\qquad E\ge0 .$$

### (d) Which energy dominates at low temperature, and what is the activation energy?

*Solution.* As $T\to0$, the largest exponential wins, so $\Phi(E)$ must be made as small as possible with $E\ge0$. Its derivative is
$$\Phi'(E)=\frac{E-(D-L)}{2L}.$$

If $D<L$, the derivative is positive throughout the band. The minimum lies at the edge, $E=0$, and costs
$$\Phi(0)=D+\frac{(D-L)^2}{4L}=\frac{4LD+D^2-2LD+L^2}{4L}=\frac{(L+D)^2}{4L}.$$

If $D>L$, the derivative is negative at the edge. The cost falls until $E=D-L$, where the square vanishes and $\Phi=D$. At $D=L$ the two cases meet. Together,
$$E^*=\max(0,\,D-L),\qquad
A=\begin{cases}(L+D)^2/(4L), & D\le L,\\[2pt] D, & D\ge L,\end{cases}$$
where $A$ is the low-temperature activation energy of the total capture for a classical lattice.

It remains to show that captures really gather at $E^*$. For $D\ge L$,
$$\Phi(E)-A=\frac{(E-E^*)^2}{4L}.$$
For $D<L$,
$$\Phi(E)-A=\frac{(L-D)E}{2L}+\frac{E^2}{4L}.$$
In both cases the excess is at least $(E-E^*)^2/(4L)$. Captures from farther than a fixed distance $\delta$ from $E^*$ carry at most the factor $e^{-\delta^2/(4LT)}$ relative to the minimum. States close enough to $E^*$ have an excess as small as desired. A density of states that varies as a power of energy changes only powers of $T$, which cannot outweigh an exponential. The fraction of captures within $\delta$ of $E^*$ therefore tends to one as $T\to0$. This limit assumes that the lattice stays classical, with $\omega$ much smaller than $T$ throughout. Part (h) shows what changes when $\omega$ is fixed.

The result can be read as a trade. Raising the carrier energy by a small amount $dE$ costs $dE$ in the Boltzmann exponent. At the edge it lowers the lattice barrier by $(L+D)\,dE/(2L)$. The gain exceeds the cost when $L+D>2L$, that is, when $D>L$.

The activation energy is continuous at $D=L$, where both forms give $L$. Its slope with respect to $D$ is continuous as well, since $(L+D)/(2L)=1$ there. The second derivative drops from $1/(2L)$ to zero. A plot of activation energy against level height would therefore show no kink at the change of regime.

### (e) What does this mean in the configuration diagram, and when does the result fail?

*Solution.* At a capture point the total cost is $V_i(q)+E=V_f(q)$. The carriers thus pay the height of the **filled** well at the point of capture. The points available are those with $U(q)=E\ge0$, which means
$$q\le q_c=\frac{L+D}{ka}=a\,\frac{L+D}{2L}.$$
The last form uses $ka=2L/a$. The trap seeks the lowest point of the filled well in this region. If $D\ge L$, then $q_c\ge a$, the bottom of the filled well is available, and the cost is $D$. If $D<L$, the bottom is out of reach. The lowest available point is then the boundary $q_c$, where $E=0$.

This picture shows which assumptions are needed.

- **The sign of $D$.** If the relaxed level lies a depth $d>0$ below the edge, then $D=-d$ and the centre $D-L=-(d+L)$ is negative. Edge carriers dominate at every depth, including $d>L$. The change of regime belongs to levels above the edge.
- **The range of $D$.** For positive levels one may restrict attention to $0<D<2L$, which keeps $E^*$ below $L$. The derivation makes no use of the upper limit. It does need a band that extends up to $D-L$.
- **Equal wells.** With unequal parabolic wells the cost is still $V_f(q)$ in the region $U(q)\ge0$. The bottom of the filled well is available when $D\ge V_i(a)$. The threshold is then the energy of the empty well at the filled configuration, and the dominant energy above it is $D-V_i(a)$. The Gaussian form of part (c) is lost.
- **Boltzmann carriers.** If the states near the edge are nearly full, or if an electric field heats the carriers, the weight $e^{-E/T}$ is wrong and the balance must be worked out again.

## Second half: finite temperature and a worked example

The symbols are those of the first half. The relaxed filled level lies $D$ above the band edge, $L=\tfrac12ka^2$ is the relaxation energy, $E$ is the carrier energy above the edge, and $T$ is the temperature in energy units. Captures are distributed as
$$j(E)=g(E)e^{-E/T}F(E)=g(E)\,e^{-D/T}\,
\frac{e^{-(E-\mu)^2/(4LT)}}{\sqrt{4\pi LT}},\qquad \mu=D-L,\quad E\ge0,$$
with $F$ the thermal lineshape. At low temperature, as long as the lattice is still classical, they gather at $E^*=\max(0,\mu)$. The activation energy is $(L+D)^2/(4L)$ for $D\le L$ and $D$ for $D\ge L$.

### (f) How sharp is the change of regime for a constant density of states?

*Solution.* Set $g=1$ and substitute $y=(E-\mu)/\sqrt{4LT}$. The lower limit becomes $(L-D)/\sqrt{4LT}$, and
$$\int_0^\infty j\,dE=\frac{e^{-D/T}}{\sqrt\pi}\int_{(L-D)/\sqrt{4LT}}^\infty e^{-y^2}dy
=\frac{e^{-D/T}}2\,\mathrm{erfc}\!\left(\frac{L-D}{\sqrt{4LT}}\right).$$

For $D$ well above $L$, the complementary error function tends to 2 and the total is $e^{-D/T}$. For $D$ well below $L$, its argument is large and $\mathrm{erfc}(y)\approx e^{-y^2}/(y\sqrt\pi)$. The exponent becomes
$$-\frac DT-\frac{(L-D)^2}{4LT}=-\frac{(L+D)^2}{4LT},$$
as in part (d). The change takes place over a range $|D-L|$ of order $\sqrt{4LT}$. It is smooth at any finite temperature.

### (g) What changes for a three-dimensional band?

*Solution.* In a parabolic band $g(E)\propto\sqrt E$, which vanishes at the edge. No captures come from $E=0$ itself, so edge dominance means that captures come from a narrow range next to it. The most probable energy follows from
$$\frac{d}{dE}\left[\tfrac12\ln E-\frac{(E-\mu)^2}{4LT}\right]
=\frac1{2E}-\frac{E-\mu}{2LT}=0 .$$
Multiplying by $2LTE$ gives $E^2-\mu E-LT=0$, whose positive root is
$$E_{\rm pk}=\tfrac12\left[\mu+\sqrt{\mu^2+4LT}\right].$$
As $T\to0$ this tends to $\max(0,\mu)$. At $D=L$ it equals $\sqrt{LT}$.

The rate per carrier is $2\pi|V|^2\bar F$, where $\bar F$ is the average of $F$ over the carriers. The normalization is $\int_0^\infty\sqrt E\,e^{-E/T}dE=\tfrac12\sqrt\pi\,T^{3/2}$. Three cases can be worked out.

*Below the threshold, $D<L$.* Expand the square as $(E-\mu)^2=\mu^2+2(L-D)E+E^2$ and drop $E^2$. What remains is an exponential $e^{-sE}$ with $s=(L-D)/(2LT)$. Since $\int_0^\infty\sqrt E\,e^{-sE}dE=\tfrac12\sqrt\pi\,s^{-3/2}$,
$$\bar F\approx F(0)\,(sT)^{-3/2}=F(0)\left(\frac{2L}{L-D}\right)^{3/2}.$$
The dropped term is small if $LT\ll(L-D)^2$.

*Above the threshold, $D>L$.* The Gaussian is narrow compared with $\mu$, so $\sqrt E$ can be replaced by $\sqrt\mu$:
$$\bar F\approx\frac{2\sqrt{D-L}}{\sqrt\pi\,T^{3/2}}\,e^{-D/T}.$$

*At the threshold, $D=L$.* The integral of $\sqrt E$ over a half-Gaussian of width $\sqrt{2LT}$ scales as $T^{1/4}$. Dividing by $T^{3/2}$ gives $\bar F\propto T^{-5/4}e^{-L/T}$.

An experiment would read off the Arrhenius slope $-d\ln\bar F/d(1/T)$. A factor $T^p$ adds $pT$ to it. Because $F(0)\propto T^{-1/2}e^{-A/T}$, the slopes in the three cases are
$$A-\tfrac12T,\qquad D-\tfrac32T,\qquad L-\tfrac54T .$$
Here $D$, $L$ and $V$ are held fixed as the temperature changes.

### (h) Does a quantum lattice move the centre of the distribution?

*Solution.* Take one vibrational mode of frequency $\omega$ and write $L=S\omega$, where $S$ is the Huang–Rhys factor. For a transition between an empty-well state $m$ and a filled-well state $n$, energy conservation gives $E=\varepsilon_n-\varepsilon_m$. Therefore
$$e^{-\varepsilon_m/T}e^{-E/T}=e^{-\varepsilon_n/T}.$$
Equal wells have equal vibrational partition functions. The captures are thus $g(E)e^{-D/T}$ times the emission line of the filled trap in thermal equilibrium, for a quantum lattice too.

To find this line, let $b$ lower the vibration of the filled well, and let $\hat n=b^\dagger b$. The displacement operator $\mathcal D(\alpha)=\exp(\alpha b^\dagger-\alpha^*b)$ with $\alpha=\sqrt S$ shifts $b$ to $b+\alpha$, so $\hat m=\mathcal D^\dagger\hat n\mathcal D$ counts quanta in the empty well. Emission that leaves $l=m-n$ extra quanta in the lattice puts the electron at $E=D-l\omega$. The probabilities $P(l)$ have the generating function
$$\sum_lP(l)e^{il\theta}=\big\langle e^{-i\theta\hat n}\mathcal D^\dagger(\alpha)e^{i\theta\hat n}\mathcal D(\alpha)\big\rangle
=\big\langle\mathcal D(-\alpha e^{-i\theta})\mathcal D(\alpha)\big\rangle .$$
The product of two displacements is one displacement by $\beta=\alpha(1-e^{-i\theta})$ times the phase $e^{iS\sin\theta}$. The exponent of $\mathcal D(\beta)$ is linear in position and momentum, which are Gaussian in equilibrium. Hence $\langle\mathcal D(\beta)\rangle=e^{-|\beta|^2(N+1/2)}$, where $N$ is the mean thermal number of quanta. With $|\beta|^2=2S(1-\cos\theta)$,
$$\sum_lP(l)e^{il\theta}=\exp\!\big[iS\sin\theta-S(2N+1)(1-\cos\theta)\big].$$

Expanding the logarithm to second order in $\theta$ gives the mean $S$ and the variance $S(2N+1)$ of $l$. Since $2N+1=\coth(\omega/2T)$, the electron energy has
$$\text{mean }D-L,\qquad\text{variance }L\omega\coth\frac{\omega}{2T}.$$
The centre of the full line, before it is cut at the band edge, does not move. The variance is larger than the classical value $2LT$ and tends to it for $T\gg\omega$.

As $T\to0$ at fixed $\omega$, the variance tends to $L\omega$ instead of zero. If $D>\omega$, the captures then keep a finite spread in energy. If $D<\omega$, a single mode leaves only the carrier energy $E=D$. Their activation energy tends to $D$ for every $D>0$, even below the threshold, because the lattice can tunnel instead of climbing the barrier. The low-temperature results of part (d) therefore require $\omega\ll T\ll L$. For the two regimes to be clearly separated, $\sqrt{2LT}$ must also be small compared with $|D-L|$.

The whole line follows by writing the exponential as $e^{-S(2N+1)}\exp[S(N+1)e^{i\theta}+SNe^{-i\theta}]$. The generating series $e^{z(y+1/y)/2}=\sum_lI_l(z)y^l$ of the modified Bessel functions, with $(N+1)/N=e^{\omega/T}$, then gives
$$P(l)=\exp\!\left[-S\coth\frac{\omega}{2T}+\frac{l\omega}{2T}\right]
I_{|l|}\!\left(\frac{S}{\sinh(\omega/2T)}\right).$$

### (i) Work out three levels at 300 K.

Electrons in a lightly doped $\beta$-Ga$_2$O$_3$ channel near flat band meet traps in an SiO$_2$ gate oxide. Take $L=0.60$ eV, $k=20$ eV/Å$^2$ and $D=0.2$, $0.6$ and $1.0$ eV.

*Solution.* The lowest conduction band of this semiconductor is a single, nearly isotropic valley, so the $\sqrt E$ density applies. The displacement is $a=\sqrt{2L/k}=\sqrt{1.2/20}=0.245$ Å. With $T=0.02585$ eV, the width of the capture distribution is $\sqrt{2LT}=0.176$ eV.

For $D=0.2$ eV the activation energy is $0.8^2/2.4=0.267$ eV. For $D=0.6$ eV it is $0.6$ eV. For $D=1.0$ eV it is $1.0$ eV, and the favoured carriers lie at $E^*=1.0-0.6=0.4$ eV. Edge carriers alone would need $1.6^2/2.4=1.067$ eV in this last case. The mean energies, shares and slopes below come from numerical integration of $j(E)$; the slopes also use a finite difference in $1/T$.

| | $D=0.2$ eV | $D=0.6$ eV | $D=1.0$ eV |
|---|---|---|---|
| $q_c$ (Å) | 0.163 | 0.245 | 0.327 |
| $E_{\rm pk}$ (eV) | 0.036 | 0.125 | 0.436 |
| mean $E$ (eV) | 0.087 | 0.184 | 0.444 |
| share above 0.2 eV | 6.4 % | 39.5 % | 93.4 % |
| Arrhenius slope (eV) | 0.249 | 0.568 | 0.960 |

The carriers themselves have a mean energy of $\tfrac32T=0.039$ eV, and 0.15 % of them lie above 0.2 eV. For the highest level, this small group supplies 93 % of the captures. For the lowest level, about two thirds of the captures come from below 0.1 eV, but their mean energy is still about twice that of the carriers. The exponential of part (g) gives a mean of $3/(2s)=3LT/(L-D)=0.116$ eV. The quadratic term dropped there cuts off the tail and brings it down to 0.087 eV.

The formulas of part (g) give slopes of 0.254, 0.568 and 0.961 eV. The first is the least accurate. The ratio $r=LT/(L-D)^2$ is about 0.1 for both outer levels, but it enters with different coefficients. Below the threshold, the exponential has $\langle E^2\rangle=15/(4s^2)$, so to first order the dropped term multiplies $\bar F$ by $1-\langle E^2\rangle/(4LT)=1-15r/4$. Above the threshold, expanding $\sqrt E$ to second order about $\mu$, with variance $2LT$, gives only the factor $1-r/4$. At $r\approx0.1$ these first-order factors are 0.64 and 0.98, while the full integrals give 0.78 and 0.97, so the first shows the trend but overstates its size.

At 450 K the mean energies rise to 0.120, 0.226 and 0.469 eV. The order of the three cases is unchanged, but the contrast between them is weaker.

### (j) How far do the neglected effects move these numbers, and what does a real device do?

*Solution.* All estimates are at 300 K.

*Nuclear tunnelling.* Take an effective phonon of 0.05 eV, so $S=12$. At 300 K the temperature is then about $\omega/2$, and the lattice is only marginally classical. The line $P(l)$ is used with $l=(D-E)/\omega$ as a continuous variable. This interpolates between the discrete energies of a single mode. The capture rate changes by factors of 1.56, 1.08 and 0.99 for the three levels. The wider line helps most where the band lies in its wing. There it also lowers the Arrhenius slope by a few hundredths of an eV. The mean energies become 0.089, 0.202 and 0.460 eV. A narrow band of modes around 0.05 eV gives nearly the same numbers, but a strictly discrete single mode gives 1.35 and 0.102 eV for the lowest level. The result for that level depends strongly on the assumed phonon energy: bands of modes around 0.03, 0.08 and 0.12 eV give rate factors of about 1.2, 2.7 and 5, and slopes of 0.24, 0.19 and 0.17 eV.

*Electron tunnelling into the oxide.* Faster electrons penetrate farther. For normal incidence the coupling gains the factor $e^{-2\kappa x}$ in the rate, with $\kappa=\sqrt{2m(B-E)}$. Take a trap distance $x=10$ Å, a barrier $B=3$ eV and an oxide mass $m$ of half the free-electron mass. With this factor alone, the means become 0.097, 0.215 and 0.508 eV. Near flat band, the electron's amplitude at the interface matters more. For a sharp step it multiplies the rate by $4k_c^2/[k_c^2+(\kappa m_c/m)^2]$, where $k_c=\sqrt{2m_cE}$ and the channel mass is $m_c=0.28$. This factor vanishes at the band edge. With both factors the means become 0.146, 0.281 and 0.558 eV. These shifts, 0.06 to 0.11 eV, are larger than those from nuclear tunnelling, and they move the captures upward in energy for all three levels. Motion parallel to the interface increases $\kappa$ and slightly weakens this preference for fast electrons: averaging both factors over the directions of motion gives means of 0.144, 0.276 and 0.548 eV.

*Band shape.* Suppose that $E(1+\gamma E)$ replaces $E$ in the relation to momentum squared, with $\gamma=0.1$ per eV. The density of states becomes proportional to $\sqrt{E(1+\gamma E)}\,(1+2\gamma E)$. The means change by at most 0.006 eV. This $\gamma$ is a round guess, and the shift grows about in proportion to it, reaching 0.012 eV for $\gamma=0.21$ per eV.

*Degeneracy.* For $10^{17}$ electrons per cm$^3$ and a channel mass of 0.28, the effective density of band states is $N_c=2(m_cT/2\pi)^{3/2}=3.7\times10^{18}$ cm$^{-3}$. The ratio $n/N_c$ is 0.027. At this fixed density, the Fermi distribution raises the rate by 0.5 % to 1 % for the three levels, because exclusion near the edge pushes a few electrons to higher energies.

A gate voltage can change this. The sheet density in accumulation is the oxide permittivity times the field, divided by the electron charge. It reaches $m_cT/\pi$, the thermal capacity of one two-dimensional subband, at 1.4 MV/cm for a relative permittivity of 3.9. This is well below the rough breakdown field of 10 MV/cm. Across 10 Å, such a field lowers the trap level by 0.14 eV relative to the band edge at the interface. Confinement in the accumulation layer also raises the lowest subband above that edge, which brings the trap level still closer to the carriers. Moving the highest level down to the threshold takes 0.4 eV in total. The oxide drop alone would need 4 MV/cm for this. Confinement roughly halves the required field: a self-consistent accumulation layer with a hard wall and a channel relative permittivity of 10 reaches the total shift near 2 MV/cm. The Fermi level then already lies above the lowest subband, and even at 1 MV/cm it is less than $T/2$ below it. In strong accumulation, both the Boltzmann distribution and the $\sqrt E$ density of states must be replaced.

*The real case.* The parameters are rough values for such a structure, not measured properties of a particular trap. Relaxation energies of oxide traps range roughly from a few tenths of an eV to a few eV, so 0.6 eV is at the low end. With $L=2$ eV, all three levels would lie below the threshold, and the classical low-temperature limit would favour edge carriers. An amorphous oxide also has a spread of $D$ and $L$, and can thus contain traps of both kinds.

A high level is almost always empty in equilibrium. A one-electron trap with two spin states has the ratio of filled to empty
$$2\,\frac{n}{N_c}\,e^{-D/T}.$$
For $D=1.0$ eV this is about $9\times10^{-19}$. When $D>L$, the relaxed trap can emit its electron into the band without a further lattice barrier. How long it keeps the electron depends on the electronic coupling, which falls steeply with distance from the interface. The charge can last much longer if the lattice rearranges into a more stable state before the electron escapes. The present model describes the capture step and leaves out that rearrangement.
